**Quantum critical T² law against Barrett's single frequency**

The program studies the inverse susceptibility of a cubic displacive ferroelectric at its three-dimensional quantum critical point, where the leading law in atomic units is 1/χ = 5bT²/(18mc³). Here b is the quartic coefficient, m the inertia of the polarization, c the soft-mode velocity and T the temperature as an energy. It asserts the fluctuation factors by Gaussian and angular quadrature, the first-order stiffness shift by exact diagonalization of one anharmonic oscillator, and the thermal integral by a cubic-lattice sum. It also asserts that direct solution of the gap equation agrees with a Bessel-sum and logarithm formula to 0.1%. Further assertions cover Barrett's logarithmic slope, the single self-consistent mode whose gap stays open, and the exponential freezing of a gapped band. For the model parameters, the output shows a logarithmic slope of 2.03 between 5 and 20 K and a prefactor at 20 K that is 0.57 of the leading law. A Barrett curve fitted at 20 and 50 K falls below the self-consistent result at 5 K by a factor of 111. The sizes printed for some neglected effects are estimates from rough inputs. The gap equation also omits the second-order term in b, which is not computed here and would lower 1/χ at 20 K by roughly 10 to 20%.

## Program and output

```python
"""Inverse susceptibility of a cubic displacive ferroelectric at its 3D quantum critical point.

Result under test (atomic units, hbar = kB = 1):
    1/chi = 5 b T^2 / (18 m c^3)   to leading order in b,
with a reduced prefactor and a logarithmic drift from self-consistency, while a
single fixed frequency W gives 1/chi proportional to 1/(exp(W/T) - 1).
Symbols: b quartic coefficient in (b/4)(P.P)^2, m inertia of the polarization P,
c soft-mode velocity, T temperature, gap = soft-mode energy at q = 0.
In the numerical part y = 1/chi is dimensionless (SI), energies are in eV,
lengths in angstrom, and plasma = hbar/sqrt(eps0 m) is the ionic plasma energy.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k1, logsumexp

KB = const.k / const.e                      # eV/K
EPS0 = const.epsilon_0

# ---------- inputs: round model values, perovskite quantum-paraelectric regime ----------
plasma = 0.20                               # eV
hc = 0.05                                   # hbar * mode velocity, eV angstrom
cell = 4.0                                  # angstrom
P_ref = 10.0                                # uC/cm2
E_ref = 0.07                                # MV/cm, cubic part of the field at P_ref
b_si = E_ref * 1e8 / (P_ref * 1e-2) ** 3    # V m^5 / C^3

q_max = (6 * np.pi ** 2) ** (1 / 3) / cell  # sphere holding one mode per cell
top = hc * q_max                            # band top, eV
density = 1 / cell ** 3
# y = y_bare + K * integral d3q/(2 pi)^3 coth(E/2T)/(2E)
K = (10 / 3) * EPS0 ** 2 * b_si * const.e * 1e30 * plasma ** 2    # eV angstrom^3
lam = K * plasma ** 2 / (12 * hc ** 3)      # leading (gap/T)^2

nodes, weights = np.polynomial.legendre.leggauss(400)


def bose(z):
    return 1 / np.expm1(np.minimum(z, 700.0))


def fluctuation(gap, t):
    """Mode integral minus its gapless zero-point value; direct quadrature in ln k."""
    low = np.log(1e-7 * min(t, top))
    high = np.log(top)
    s = 0.5 * (high - low) * nodes + 0.5 * (high + low)
    k = np.exp(s)
    e = np.sqrt(k ** 2 + gap ** 2)
    f = bose(e / t) / e - gap ** 2 / (2 * k * e * (k + e))
    return 0.5 * (high - low) * np.sum(weights * k ** 3 * f) / (2 * np.pi ** 2 * hc ** 3)


def solve_gap(t, strength=1.0):
    """Self-consistent gap at the quantum critical point; strength rescales b."""
    def g(d):
        return d ** 2 / plasma ** 2 - strength * K * fluctuation(d, t)
    return brentq(g, 1e-4 * t, 5 * t, xtol=1e-18, rtol=1e-12)


def y_self(temp):
    return (solve_gap(KB * temp) / plasma) ** 2


def y_lead(temp):
    return K * (KB * temp) ** 2 / (12 * hc ** 3)


# ---------- test: Gaussian average of the quartic curvature is 5 b s ----------
px, py, pz = sp.symbols("px py pz")
hess = sp.hessian((px ** 2 + py ** 2 + pz ** 2) ** 2 / 4, (px, py, pz))
gh, gw = np.polynomial.hermite_e.hermegauss(8)
gw = gw / gw.sum()
s_var = 0.7
X, Y, Z = np.meshgrid(*(3 * [np.sqrt(s_var) * gh]), indexing="ij")
W3 = gw[:, None, None] * gw[None, :, None] * gw[None, None, :]
diag = np.sum(W3 * sp.lambdify((px, py, pz), hess[0, 0])(X, Y, Z))
offd = np.sum(W3 * sp.lambdify((px, py, pz), hess[0, 1])(X, Y, Z))
assert abs(diag - 5 * s_var) < 1e-10 and abs(offd) < 1e-10

# ---------- test: two transverse branches give 2/3 of one branch per component ----------
ct, cw = np.polynomial.legendre.leggauss(40)
ph = 2 * np.pi * np.arange(80) / 80
st = np.sqrt(1 - ct ** 2)[:, None]
nx, ny = st * np.cos(ph), st * np.sin(ph)
nz = ct[:, None] * np.ones_like(ph)
wa = cw[:, None] / 160 * np.ones_like(ph)
assert abs(np.sum(wa * (1 - nx ** 2)) - 2 / 3) < 1e-12
assert abs(np.sum(wa * nx * ny)) < 1e-12

# ---------- test: first-order shift of 1/chi against exact diagonalization ----------
nb, b1, t1, h = 70, 2e-4, 0.7, 0.05
low_op = np.diag(np.sqrt(np.arange(1, nb)), 1)
x_op = (low_op + low_op.T) / np.sqrt(2)
x4 = np.linalg.matrix_power(x_op, 4)


def free_energy(field):
    ham = np.diag(np.arange(nb) + 0.5) + b1 * x4 / 4 - field * x_op
    return -t1 * logsumexp(-np.linalg.eigvalsh(ham) / t1)


chi_exact = -(free_energy(h) - 2 * free_energy(0.0) + free_energy(-h)) / h ** 2
shift_exact = 1 / chi_exact - 1
shift_formula = 3 * b1 / (2 * np.tanh(1 / (2 * t1)))
assert abs(shift_exact / shift_formula - 1) < 0.01   # next order in b1 is neglected


# ---------- test: T^2/12 from a sum over a cubic-lattice Brillouin zone ----------
def zone_sum(n, t):
    q = np.pi * (np.arange(n) + 0.5) / n
    s2 = 4 * np.sin(q / 2) ** 2
    w = np.sqrt(s2[:, None, None] + s2[None, :, None] + s2[None, None, :])
    return np.mean(bose(w / t) / w)


lattice_ratio = {}
for t in (0.1, 0.2):
    a0, a1, a2 = (zone_sum(n, t) for n in (30, 60, 120))
    r0, r1 = 2 * a1 - a0, 2 * a2 - a1       # remove the error linear in the spacing
    lattice_ratio[t] = ((4 * r1 - r0) / 3) / (t ** 2 / 12)
assert abs(lattice_ratio[0.1] - 1) < 0.01   # band curvature is the remaining difference
assert abs(lattice_ratio[0.2] - 1) < 0.03

# ---------- test: atomic-unit law against quadrature in eV and angstrom ----------
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]
P_au = const.e / bohr ** 2
E_au = hartree / bohr
b_au = b_si * P_au ** 3 / E_au
m_au = 4 * np.pi / (plasma / hartree) ** 2
c_au = hc / (hartree * bohr * 1e10)
T_au = KB * 10 / hartree
y_au = 5 * b_au * T_au ** 2 / (18 * m_au * c_au ** 3) / (4 * np.pi)
assert abs(y_au / (K * fluctuation(0.0, KB * 10)) - 1) < 1e-5


# ---------- test: self-consistent gap against the Bessel-sum and logarithm formula ----------
def F_bessel(x):
    n = np.arange(1, 4001)
    return 6 / np.pi ** 2 * np.sum(x / n * k1(np.minimum(n * x, 700.0)))


def solve_formula(t):
    def g(x):
        log_part = np.log(2 * top / (x * t)) - 0.5
        return x ** 2 * (1 + 3 * lam / (2 * np.pi ** 2) * log_part) - lam * F_bessel(x)
    return t * brentq(g, 0.02, 3)


for temp in (1e-6, 1.0, 20.0):
    assert abs(solve_gap(KB * temp) / solve_formula(KB * temp) - 1) < 1e-3
x_small = 0.01
F_quad = 6 / np.pi ** 2 * quad(
    lambda k: k ** 2 * bose(np.hypot(k, x_small)) / np.hypot(k, x_small),
    0, 60, points=[0.01, 0.1, 1, 10], limit=400)[0]
assert abs((1 - F_quad) / (3 * x_small / np.pi) - 1) < 0.1   # next term is x^2 ln x
weak = 1e-4
ratio_weak = solve_gap(KB * 20, weak) ** 2 / (weak * lam * (KB * 20) ** 2)
assert abs(ratio_weak - (1 - 3 * np.sqrt(weak * lam) / np.pi)) < 1e-3

temps = (5.0, 10.0, 20.0, 50.0)
y = {T: y_self(T) for T in temps}
slope = np.log(y[20.0] / y[5.0]) / np.log(4)
assert abs(slope - 2) < 0.1
drift = (y_self(1e-6) / 1e-12) / (y[20.0] / 400)
assert drift < 1
slope_hot = np.log(y_self(400) / y_self(200)) / np.log(2)
assert slope_hot < 1.8

# ---------- single fixed frequency, matched to the leading-order Curie slope ----------
W = top / np.sqrt(3)
curie = 1 / (K * density / W ** 2 * KB)     # K
hot1, hot2 = 10 * top, 20 * top
band_slope = K * (fluctuation(0.0, hot2) - fluctuation(0.0, hot1)) / (hot2 - hot1)
assert abs(band_slope * KB * curie - 1) < 5e-3


def y_barrett(temp, w_K=W / KB, c_K=curie):
    return w_K / c_K * bose(w_K / temp)


def barrett_coth(temp):
    w = W / KB
    return (w / 2 / np.tanh(w / (2 * temp)) - w / 2) / curie


d = 1e-3
slope_b = np.log(barrett_coth(20 * (1 + d)) / barrett_coth(20 * (1 - d))) / np.log((1 + d) / (1 - d))
z20 = W / KB / 20
assert abs(slope_b / (z20 / (1 - np.exp(-z20))) - 1) < 1e-3

# a Barrett curve forced through the self-consistent values at 20 and 50 K
w_fit = brentq(lambda w: np.log(bose(w / 50) / bose(w / 20)) - np.log(y[50.0] / y[20.0]), 0.5, 400)
c_fit = w_fit * bose(w_fit / 20) / y[20.0]
y5_fit = y_barrett(5.0, w_fit, c_fit)
assert y5_fit < 0.1 * y[5.0]

# ---------- one self-consistent frequency: the gap never closes ----------
y_bare = -K * top ** 2 / (8 * np.pi ** 2 * hc ** 3)
G = K * density * plasma ** 2 / 2


def flat_gap(R):
    """Positive root of gap^2 = R + G/gap at zero temperature."""
    return brentq(lambda g: g ** 3 - R * g - G, 0, 10, xtol=1e-16)


gap_flat = flat_gap(plasma ** 2 * y_bare)
assert gap_flat > 0
for R in (-0.01, -0.1, -1.0):
    assert flat_gap(R) > 0
assert abs(flat_gap(-1.0) / G - 1) < 1e-3   # closes only as 1/|R|, never at finite R

# ---------- a band with a residual gap also freezes out exponentially ----------
gap0 = 1e-3


def gapped_thermal(t):
    f = lambda k: k ** 2 * bose(np.hypot(k, gap0 / t)) / np.hypot(k, gap0 / t)
    return t ** 2 * quad(f, 0, 40, points=[3, 10], epsabs=0, epsrel=1e-9, limit=300)[0]


tg = gap0 / 10
slope_gap = np.log(gapped_thermal(tg * 1.01) / gapped_thermal(tg * 0.99)) / np.log(1.01 / 0.99)
assert abs(slope_gap - (10 + 1.5)) < 0.15

# ---------- which modes carry the T^2 term ----------
weight = lambda u: quad(lambda v: v / np.expm1(v) if v > 0 else 1.0, 0, u)[0]
half_energy = brentq(lambda u: weight(u) - 0.5 * weight(50), 0.1, 10)

# ---------- sizes of neglected effects, from rough typical inputs ----------
eps_inf, hv, gruneisen, bulk, strain_ref = 5.0, 0.03, 2.0, 1.1, 2e-4
Q_h = strain_ref / (P_ref * 1e-2) ** 2                      # m^4/C^2
bulk_si = bulk * const.e * 1e30
relief = 2 * bulk_si * Q_h ** 2 / (5 * b_si / 3)


def acoustic_fraction(temp):
    u = np.pi ** 2 * (KB * temp) ** 4 / (10 * hv ** 3)      # eV/angstrom^3
    return 2 * EPS0 * Q_h * gruneisen * u * const.e * 1e30 / y[temp]


E_lo = plasma / np.sqrt(eps_inf)
t50 = KB * 50
lo_fraction = 0.5 * density * bose(E_lo / t50) / E_lo / (t50 ** 2 / (12 * hc ** 3))
speed = 1 + 0.5 * (nx ** 4 + ny ** 4 + nz ** 4 - 0.6)
aniso = np.sum(wa * speed ** -3)
assert relief < 0.1 and acoustic_fraction(50.0) < 0.1 and lo_fraction < 1e-3
alpha10 = y[10.0] / EPS0
P_lin = np.sqrt(alpha10 / b_si)
E_lin = alpha10 * P_lin
P_rms = np.sqrt(3 * y_lead(20) / (5 * b_si * EPS0))

# ---------- output ----------
print("INPUTS (rough, perovskite quantum-paraelectric regime)")
print(f"ionic plasma energy: {plasma:.2f} eV")
print(f"hbar x mode velocity: {hc:.3f} eV angstrom")
print(f"cell length: {cell:.1f} angstrom")
print(f"cubic field {E_ref:.2f} MV/cm at P = {P_ref:.0f} uC/cm2")
print("DERIVED")
print(f"band top: {top:.4f} eV")
print(f"coupling K: {K:.5f} eV angstrom^3")
print(f"leading (gap/kT)^2, lambda: {lam:.4f}")
print(f"leading 1/(chi T^2): {y_lead(1):.3e} K^-2")
print(f"bare 1/chi at critical point: {y_bare:.3e}")
print(f"half of T^2 term from modes below {half_energy:.2f} kT")
print("1/CHI: T, self-consistent, leading law, matched Barrett")
for T in temps:
    print(f"{T:4.0f} K  {y[T]:.3e}  {y_lead(T):.3e}  {y_barrett(T):.2e}")
print("SELF-CONSISTENT chi and gap")
for T in temps:
    print(f"{T:4.0f} K  chi {1 / y[T]:.3e}  gap {solve_gap(KB * T):.3e} eV")
print(f"self-consistent/leading at 20 K: {y[20.0] / y_lead(20):.3f}")
print(f"log slope, 5 to 20 K: {slope:.3f}")
print(f"log slope, 200 to 400 K: {slope_hot:.3f}")
print(f"1/(chi T^2) at 1e-6 K over that at 20 K: {drift:.3f}")
print("SINGLE FREQUENCY")
print(f"matched frequency: {W:.4f} eV = {W / KB:.0f} K")
print(f"leading-order Curie constant: {curie:.3e} K")
print(f"matched Barrett log slope at 20 K: {slope_b:.2f}")
print(f"Barrett frequency fitted at 20 and 50 K: {w_fit:.1f} K")
print(f"fitted Barrett 1/chi at 5 K: {y5_fit:.2e}")
print(f"self-consistent over fitted Barrett at 5 K: {y[5.0] / y5_fit:.0f}")
print(f"self-consistent single-mode gap at T=0: {gap_flat:.4f} eV")
print("TEST VALUES")
print(f"lattice sum/(T^2/12), kT=0.1 and 0.2 hbar c/a: {lattice_ratio[0.1]:.4f} {lattice_ratio[0.2]:.4f}")
print(f"exact/first-order shift of 1/chi: {shift_exact / shift_formula:.4f}")
print(f"log slope of gapped band at kT = gap/10: {slope_gap:.2f}")
print("LIMITS AND NEGLECTED EFFECTS")
print(f"residual gap {gap0:.3f} eV sets scale {gap0 / KB:.1f} K")
print(f"nonlinear field at 10 K: {E_lin * 1e-8:.2e} MV/cm")
print(f"polarization at that field scale: {P_lin * 100:.2f} uC/cm2")
print(f"leading thermal rms P at 20 K: {P_rms * 100:.3f} uC/cm2")
print(f"rough inputs: eps_inf {eps_inf:.0f}, hbar v_sound {hv:.2f} eV angstrom")
print(f"rough inputs: Gruneisen {gruneisen:.0f}, bulk modulus {bulk:.1f} eV/angstrom^3")
print(f"rough input: volume strain {strain_ref:.0e} at {P_ref:.0f} uC/cm2")
print(f"longitudinal energy: {E_lo:.4f} eV")
print(f"longitudinal/leading thermal term at 50 K, single polar mode: {lo_fraction:.1e}")
print(f"acoustic pressure shift/(1/chi), 20 K: {100 * acoustic_fraction(20.0):.2f} %")
print(f"acoustic pressure shift/(1/chi), 50 K: {100 * acoustic_fraction(50.0):.2f} %")
print(f"relief of quartic term by uniform volume strain only: {100 * relief:.1f} %")
print(f"speed range {speed.min():.2f} to {speed.max():.2f}: T^2 factor {aniso:.3f}")
print("all tests passed")
```

Output:

```
INPUTS (rough, perovskite quantum-paraelectric regime)
ionic plasma energy: 0.20 eV
hbar x mode velocity: 0.050 eV angstrom
cell length: 4.0 angstrom
cubic field 0.07 MV/cm at P = 10 uC/cm2
DERIVED
band top: 0.0487 eV
coupling K: 0.01172 eV angstrom^3
leading (gap/kT)^2, lambda: 0.3126
leading 1/(chi T^2): 5.804e-08 K^-2
bare 1/chi at critical point: -2.820e-03
half of T^2 term from modes below 1.08 kT
1/CHI: T, self-consistent, leading law, matched Barrett
   5 K  7.878e-07  1.451e-06  2.88e-31
  10 K  3.223e-06  5.804e-06  4.33e-17
  20 K  1.319e-05  2.321e-05  5.31e-10
  50 K  8.509e-05  1.451e-04  9.53e-06
SELF-CONSISTENT chi and gap
   5 K  chi 1.269e+06  gap 1.775e-04 eV
  10 K  chi 3.103e+05  gap 3.591e-04 eV
  20 K  chi 7.580e+04  gap 7.265e-04 eV
  50 K  chi 1.175e+04  gap 1.845e-03 eV
self-consistent/leading at 20 K: 0.568
log slope, 5 to 20 K: 2.033
log slope, 200 to 400 K: 1.401
1/(chi T^2) at 1e-6 K over that at 20 K: 0.644
SINGLE FREQUENCY
matched frequency: 0.0281 eV = 326 K
leading-order Curie constant: 5.013e+04 K
matched Barrett log slope at 20 K: 16.32
Barrett frequency fitted at 20 and 50 K: 49.6 K
fitted Barrett 1/chi at 5 K: 7.10e-09
self-consistent over fitted Barrett at 5 K: 111
self-consistent single-mode gap at T=0: 0.0130 eV
TEST VALUES
lattice sum/(T^2/12), kT=0.1 and 0.2 hbar c/a: 1.0051 1.0226
exact/first-order shift of 1/chi: 0.9998
log slope of gapped band at kT = gap/10: 11.53
LIMITS AND NEGLECTED EFFECTS
residual gap 0.001 eV sets scale 11.6 K
nonlinear field at 10 K: 2.62e-05 MV/cm
polarization at that field scale: 0.72 uC/cm2
leading thermal rms P at 20 K: 1.499 uC/cm2
rough inputs: eps_inf 5, hbar v_sound 0.03 eV angstrom
rough inputs: Gruneisen 2, bulk modulus 1.1 eV/angstrom^3
rough input: volume strain 2e-04 at 10 uC/cm2
longitudinal energy: 0.0894 eV
longitudinal/leading thermal term at 50 K, single polar mode: 6.8e-09
acoustic pressure shift/(1/chi), 20 K: 0.28 %
acoustic pressure shift/(1/chi), 50 K: 1.68 %
relief of quartic term by uniform volume strain only: 1.2 %
speed range 0.87 to 1.20: T^2 factor 1.044
all tests passed
```
